# Capture and Emission Times from Noisy Telegraph Current by Baum–Welch Fitting

## What the answer can depend on

A single trap in a thin-film transistor switches the drain current between two levels. The current is $m_0$ while the trap is empty (state 0) and $m_1<m_0$ while it holds an electron (state 1). The mean stay in state 0 is the capture time $\tau_c$, and the mean stay in state 1 is the emission time $\tau_e$. The current is read $N$ times at intervals $\Delta t$, with independent Gaussian noise of width $\sigma$.

Adding a constant to every current, or changing its unit, cannot alter a time. The levels and the noise can therefore enter only through $\Delta/\sigma$, where $\Delta=m_0-m_1$. The only clock in the data is $\Delta t$. An estimator that respects these facts has errors of the form

$$\frac{\hat\tau_c}{\tau_c}=F\!\left(\frac{\tau_c}{\Delta t},\frac{\tau_e}{\Delta t},\frac{\Delta}{\sigma},N;\ \text{chance}\right).$$

Turning the record upside down exchanges the two states, so the rule for $\tau_e$ must be the rule for $\tau_c$ with the labels swapped. Thresholding and the hidden Markov fit both have this form. They differ in how $F$ behaves when $\Delta/\sigma$ is modest.

## Three samples by hand

Let the trap change state between samples with probability $1/10$ in either direction, and let both states be equally likely at the first sample. Each reading enters through the likelihood ratio $r_n$, the probability density of the reading if the trap is filled divided by that if it is empty. Take

$$r_1=\tfrac14,\qquad r_2=4,\qquad r_3=\tfrac14 .$$

The readings look high, low, high. A threshold reports the path 010, one capture and one emission.

Give each path its transition probabilities times $r_n$ for each filled sample. The path 000 has $0.9^2=0.81$, and 010 has $0.1^2\times4=0.04$. Multiplied by 1600, the eight weights are integers:

- 000: 1296; 001: 36; 010: 64; 011: 144
- 100: 36; 101: 1; 110: 144; 111: 324

They sum to 2045. The threshold's path has probability $64/2045=0.03$; the path with no transition has $1296/2045=0.63$. One weak low reading is more cheaply explained by noise than by two rare jumps.

Instead of choosing a path, average over all of them. The probability that the middle sample is filled is

$$\gamma_2=\frac{64+144+144+324}{2045}=\frac{676}{2045}=0.331,$$

and likewise $\gamma_1=\gamma_3=505/2045=0.247$. The expected number of captures comes from paths 001, 010, 011 and 101:

$$n_{01}=\frac{36+64+144+1}{2045}=\frac{245}{2045}=0.120 .$$

By the mirror symmetry of the readings in time, the expected number of emissions $n_{10}$ is the same.

Now re-estimate each exit probability as expected exits over expected visits, counting the two samples that have a successor:

$$a'=\frac{0.1198}{0.753+0.669}=0.084,\qquad b'=\frac{0.1198}{0.247+0.331}=0.207 .$$

Relative to the density for three empty readings, the likelihood was $\tfrac12\times2045/1600=0.639$. Recomputing the eight weights with $a'$ and $b'$ gives $0.682$. The data have become more probable. Baum–Welch iteration repeats this step, also updating levels and noise, and replaces the list of $2^N$ paths by two sweeps.

## From rates to a sampled chain

Let $P_1(t)$ be the probability that the trap is filled. With constant rates,

$$\dot P_1=\frac{1-P_1}{\tau_c}-\frac{P_1}{\tau_e}=\frac1{\tau_c}-KP_1,\qquad K=\frac1{\tau_c}+\frac1{\tau_e}.$$

The stationary value is $\pi_1=1/(K\tau_c)=\tau_e/(\tau_c+\tau_e)$, and $\pi_0=1-\pi_1$. Deviations from it decay as $e^{-Kt}$. Starting empty gives the probability $a$ of being filled one sample later; starting filled gives the probability $b$ of being empty:

$$a=\frac{1-e^{-K\Delta t}}{K\tau_c},\qquad b=\frac{1-e^{-K\Delta t}}{K\tau_e}.$$

Because $1/\tau_c+1/\tau_e=K$, the sum is $a+b=1-e^{-K\Delta t}$. Hence

$$K=-\frac{\ln(1-a-b)}{\Delta t},\qquad \tau_c=\frac{a+b}{aK},\qquad \tau_e=\frac{a+b}{bK}.$$

This requires $a+b<1$. Fitted values that violate it correspond to no two-state process with constant rates; when the trap is fast compared with the sampling, statistical scatter alone can produce them.

## Why the threshold fails

Place the threshold midway between the true levels. A sample is misread when noise exceeds $\Delta/2$ in the wrong direction, with probability $\varepsilon=Q(\Delta/2\sigma)$, where $Q$ is the upper tail of the standard normal distribution.

Let $J$ be the probability that one sample reads empty and the next reads filled. There are four cases: the trap starts in either state, and then moves or stays. Multiplying by the probability of the required readings gives

$$J=\pi_0\left[a(1-\varepsilon)^2+(1-a)\varepsilon(1-\varepsilon)\right]+\pi_1\left[b\varepsilon^2+(1-b)\varepsilon(1-\varepsilon)\right].$$

The mean apparent stay is the time spent reading empty divided by the number of exits:

$$\tau_c^{\rm app}=\Delta t\,\frac{\pi_0(1-\varepsilon)+\pi_1\varepsilon}{J}.$$

For emission the numerator is replaced by one minus itself, since upward and downward crossings balance.

Two limits show the behaviour. If $\varepsilon\to0$, then $J\to\pi_0a$ and $\tau_c^{\rm app}\to\Delta t/a\approx\tau_c(1+K\Delta t/2)$ for small $K\Delta t$. The slight excess arises because visits that fit between two samples are missed. The conversion formula of the previous section removes it.

If instead the trap becomes very slow at fixed $\varepsilon$ and fixed occupations, $a,b\to0$ and $J\to\varepsilon(1-\varepsilon)$. The apparent time then saturates at a value set by the noise, the sampling and the occupations, however slow the trap is. Thresholding needs $\varepsilon$ small compared with $\Delta t/\tau_c$ and $\Delta t/\tau_e$, which is much stricter than $\varepsilon\ll1$.

## The two sweeps

For Gaussian noise the likelihood ratio is

$$r_n=\exp\frac{(y_n-m_0)^2-(y_n-m_1)^2}{2\sigma^2}
=\exp\left[\frac{m_1-m_0}{\sigma^2}\left(y_n-\frac{m_0+m_1}{2}\right)\right],$$

because the terms in $y_n^2$ cancel.

**Forward.** Let $p_n$ be the probability that the trap is filled at sample $n$ given the earlier readings, and $g_n$ the same after including $y_n$. Bayes' rule, followed by one step of the chain, gives

$$g_n=\frac{p_nr_n}{1-p_n+p_nr_n},\qquad p_{n+1}=a(1-g_n)+(1-b)g_n=a+(1-a-b)g_n .$$

I fix $p_1=1/2$. The chain passes this choice on to the next few samples, but its influence dies out and matters little in a long record. With $f_0(y)$ the density of a reading in the empty state, the density of $y_n$ given its past is $f_0(y_n)(1-p_n+p_nr_n)$, and the product over $n$ is the likelihood $L$.

In the three-sample case, $g_1=1/5$, $p_2=0.26$, $g_2=1.04/1.78=0.584$, $p_3=0.567$ and $g_3=0.247$. The last agrees with $\gamma_3$, as it must, because no later data exist.

**Backward.** Once the state at $n+1$ is known, later readings say nothing more about the state at $n$. Bayes' rule therefore gives

$$P(s_n=1\,|\,s_{n+1}=1,\text{all }y)=\frac{g_n(1-b)}{p_{n+1}},\qquad
P(s_n=1\,|\,s_{n+1}=0,\text{all }y)=\frac{g_nb}{1-p_{n+1}}.$$

Weighting these by the probabilities of $s_{n+1}$ yields

$$\gamma_n=\underbrace{\frac{g_n(1-b)}{p_{n+1}}\gamma_{n+1}}_{\xi_n^{11}}+\underbrace{\frac{g_nb}{1-p_{n+1}}(1-\gamma_{n+1})}_{\xi_n^{10}},$$

starting from $\gamma_N=g_N$. Here $\xi_n^{ij}$ is the probability of state $i$ followed by state $j$. The expected counts are $n_{10}=\sum_n\xi_n^{10}$ and $n_{01}=\sum_n(\gamma_{n+1}-\xi_n^{11})$, with $n$ running from 1 to $N-1$.

By hand, $\gamma_2=0.584\,[0.9\times0.247/0.567+0.1\times0.753/0.433]=0.331$, the value found from eight paths. For an eight-sample record, a test against the sum over all 256 paths agreed to $2\times10^{-15}$ in the log-likelihood, the posteriors and the counts.

## Re-estimation and why it climbs

Write $\theta$ for the current parameters, $\theta'$ for the new ones, and $s$ for a hidden path. Define

$$\mathcal Q(\theta')=\sum_sP(s|y,\theta)\ln P(s,y|\theta').$$

Since $\ln L(\theta')=\ln P(s,y|\theta')-\ln P(s|y,\theta')$ for every path, averaging over $P(s|y,\theta)$ and subtracting the same expression at $\theta$ gives

$$\ln L(\theta')-\ln L(\theta)=\mathcal Q(\theta')-\mathcal Q(\theta)+\sum_sP(s|y,\theta)\ln\frac{P(s|y,\theta)}{P(s|y,\theta')}.$$

The last sum is non-negative: $\ln x\le x-1$ with $x=P(s|y,\theta')/P(s|y,\theta)$ bounds its negative by $1-1=0$. Maximizing $\mathcal Q$ therefore cannot lower the likelihood.

The part of $\mathcal Q$ containing $a$ is $n_{01}\ln a+n_{00}\ln(1-a)$, where $n_{00}$ is the expected number of steps that stay empty. Setting its derivative to zero gives $n_{01}(1-a)=n_{00}a$. With the same argument for $b$,

$$a=\frac{n_{01}}{\sum_{n<N}(1-\gamma_n)},\qquad b=\frac{n_{10}}{\sum_{n<N}\gamma_n}.$$

The noise part is $-N\ln\sigma-S/2\sigma^2$, up to a constant, with $S=\sum_n[(1-\gamma_n)(y_n-m_0)^2+\gamma_n(y_n-m_1)^2]$. Its derivatives vanish at

$$m_1=\frac{\sum_n\gamma_ny_n}{\sum_n\gamma_n},\qquad m_0=\frac{\sum_n(1-\gamma_n)y_n}{\sum_n(1-\gamma_n)},\qquad \sigma^2=\frac SN .$$

A common width matters. With separate widths, one state could shrink onto a single reading and drive the likelihood to infinity.

The non-negative sum is smallest, namely zero, at $\theta'=\theta$, so its gradient vanishes there. At a fixed point inside the allowed range $\nabla\mathcal Q=0$, and hence $\nabla\ln L=0$. This guarantees a stationary point, not the highest maximum, which is why a second start is worthwhile.

## How good can the times be?

Suppose the path were perfectly visible, with $M$ captures during a total empty time $T_0$. In terms of $u=\ln(1/\tau_c)$, the log-likelihood is $Mu-T_0e^u$. Its maximum is at $e^u=M/T_0$, where the curvature is $-T_0e^u=-M$. The standard error of $\ln\tau_c$ is thus about $1/\sqrt M$ for large $M$, and the same holds for emission. No filtering of the current supplies missing cycles.

For a noisy record, the inverse of the negative second-derivative matrix of $\ln L$, taken in $\ln\tau_c$, $\ln\tau_e$, the levels and $\ln\sigma$, gives the corresponding large-sample errors.

## A small oxide transistor

Consider an amorphous InGaZnO transistor with channel width $W$ and length $L_{\rm ch}$ both 1 µm, 100 nm of SiO$_2$ as gate insulator, mobility $\mu=10$ cm²/Vs, overdrive 1 V and drain voltage $V_d=0.1$ V. In the linear regime, one trapped electron shifts the gate voltage by $q/(C_{\rm ox}WL_{\rm ch})=0.464$ mV, where $C_{\rm ox}$ is the gate capacitance per area. Multiplying by the transconductance $\mu C_{\rm ox}(W/L_{\rm ch})V_d$ gives

$$\Delta=\frac{\mu qV_d}{L_{\rm ch}^2}=16.0\ \text{pA}$$

on a drain current of 32.8 nA. The chosen times are $\tau_c=40$ ms and $\tau_e=20$ ms. Each of 24 simulated records has 4000 samples at 1 ms, about $4000/60=66.7$ cycles, so the expected error is $1/\sqrt{66.7}=0.122$. Reading the hidden paths directly gave 0.119. All errors here are root-mean-square values of $\ln(\hat\tau/\tau)$, with both times pooled. With only 24 records, errors near 0.12 to 0.15 themselves scatter by about 0.015 from one set to another, so smaller differences mean nothing; 192 records at ratio 2 give 0.128 for the known path and 0.144 for the fit.

At $\Delta/\sigma=2$, $\varepsilon=0.159$. With $a=0.0241$ and $b=0.0482$, the crossing probability is $J=0.141$, of which true transitions read correctly supply only $\pi_0a(1-\varepsilon)^2=0.011$. The apparent capture time is $0.614/0.141=4.35$ ms. Results, as $\tau_c$, $\tau_e$ and error:

- $\Delta/\sigma=2$: threshold 4.34 ms, 2.73 ms, 2.11; Baum–Welch 40.3 ms, 20.1 ms, 0.129.
- $\Delta/\sigma=3$: threshold 8.65 ms, 4.79 ms, 1.49; Baum–Welch 40.5 ms, 20.2 ms, 0.118.
- $\Delta/\sigma=8$: threshold 42.2 ms, 21.2 ms, 0.126; Baum–Welch 40.8 ms, 20.4 ms, 0.119.

Threshold times are pooled over records; fitted times are geometric means. The threshold was given the true midpoint, whereas the fit started from the record's own mean and spread. At ratio 8 the advantage has gone: after the sampling correction, the two methods differ by 0.01 rms in $\ln\tau$. At ratio 2, starting the fit from the true parameters changed no logarithmic time by more than $3\times10^{-5}$.

A running median before the threshold removes many false crossings, though not all, and also deletes short visits. At ratio 2, windows of 5, 9 and 15 samples gave capture times, as geometric means over the records, of 24.6, 41.9 and 56.6 ms. The middle window has an error of 0.150, equal to that of the fit within the scatter between sets of records, but recognizing it as the right window required knowing the answer.

One record deserves a sober reading. The first, at ratio 2, gave $\tau_c=55.4$ ms and $\tau_e=24.6$ ms, with standard errors of 0.159 in each logarithm. The capture time is off by $\ln(55.4/40)/0.159=2.0$ standard errors. A correct fit to one short record can still miss the true time by more than a third of its value, though only about 2% of fitted times do so. Noise is not the main cause here: the hidden path of this record, read directly, already gives $\tau_c=48.5$ ms.

## What a real device changes

The mobility, insulator and voltages are roughly typical of such transistors; the channel is small compared with common display devices, which makes the relative current step larger. The step assumes a uniform channel and a trap charge imaged fully in it. Uneven conduction would change $\Delta$. The fit takes the levels from the data, so it need not know the step beforehand, but a smaller step in the same noise makes the fitted times less accurate. Thermal noise is 1.65 pA in the 500 Hz band, so the 8 pA assumed at ratio 2 represents mostly other noise, which in a real transistor is largely $1/f$ noise and not independent between samples. The assumed level is also optimistic. With $S_I/I^2=\alpha_H/(N_ef)$ and $N_e\approx2050$ channel electrons, the band from 0.25 to 500 Hz holds 20 pA for a Hooge parameter $\alpha_H=10^{-4}$ and 63 pA for $10^{-3}$, more than the 16 pA step; 8 pA needs $\alpha_H\approx1.6\times10^{-5}$. The device numbers therefore set a scale for the simulation. They do not show that one trap can be resolved at this size, which in practice calls for a smaller channel, fewer carriers, or a trap with an unusually large step.

The fit assumes that each reading is one of two fixed levels plus independent noise. The following cases break this assumption. They hold $\Delta/\sigma=2$ and use the same 17 iterations that brought the standard records to convergence; convergence was not separately required here, but iterating much longer moves the mean times of the uncorrected drift and $1/f$ cases by about 0.1 ms at most.

- Averaging the current within each sample gives 40.9 and 20.5 ms, error 0.131. About 3.3% of samples contain a transition.
- A linear drift of two steps, only 0.93 mV of gate voltage in 4 s, gives 61.9 and 62.9 ms, error 0.887. Subtracting a fitted straight line first restores the error to 0.129.
- Making half the noise variance $1/f$ noise gives 32.8 and 18.5 ms, error 0.203. The model takes the noise in different samples as independent, so it can mistake correlated noise for switching of the trap.

Threshold-voltage drift under bias is a familiar trouble in these oxides, and it need not be linear; removing a line leaves the curved part of the drift, which can still bias the times. Temperature matters too. If the times follow $\tau\propto e^{E_a/kT}$ with a chosen $E_a=0.3$ eV, they fall by $E_a/kT^2=3.9\%$ per kelvin at 300 K. A 3 K error in temperature then matches the statistical error of a whole record. Several active traps would require more hidden states, and a 1 µm² channel is likely to have them: a trap density of $10^{10}$ to $10^{11}$ cm⁻²eV⁻¹ places 10 to 100 traps within $\pm2kT$ of the Fermi level. The numerical output below lists the remaining values.

## Computed values

```
channel 1 um x 1 um, oxide 100 nm, eps_r 3.9, mobility 10 cm2/Vs
overdrive 1.0 V, drain 0.1 V, temperature 300 K
gate capacitance 34.53 nF/cm2, drain current 32.80 nA
one electron: gate shift 0.464 mV, current step 16.02 pA
true tau_c 40 ms, tau_e 20 ms, sampling 1 ms
samples per record 4000, records 24, expected cycles 66.7
exit probabilities per sample: a 0.02409, b 0.04817
largest difference from sum over all 256 paths 1.8e-15
iterations 17, smallest gain of log-likelihood -3.6e-09
last gain 9.1e-08, largest ln-time change with true start 2.7e-05
Baum-Welch: geometric means of tau_c, tau_e (ms); rms error of ln(time)
  ratio 2: 40.25, 20.08; 0.129
  ratio 3: 40.51, 20.24; 0.118
  ratio 8: 40.84, 20.40; 0.119
  ratio 2, true start: 40.25, 20.08; 0.129
  ratio 2, averaged samples: 40.94, 20.48; 0.131
  ratio 2, drift, line removed: 40.17, 20.06; 0.129
  ratio 2, drift left in: 61.89, 62.87; 0.887
  ratio 2, half 1/f noise: 32.78, 18.47; 0.203
hidden path known: rms error 0.119, 1/sqrt(cycles) 0.122
threshold: misreading prob.; predicted tau_c, tau_e; simulated (ms); rms ln error
  ratio 2: 0.159; 4.35, 2.74; 4.34, 2.73; 2.111
  ratio 3: 0.0668; 8.66, 4.78; 8.65, 4.79; 1.485
  ratio 8: 3.17e-05; 41.44, 20.72; 42.17, 21.16; 0.126
ratio 8, sampling-corrected threshold minus Baum-Welch: rms ln 0.0098
ratio 2, median filter then threshold: tau_c, tau_e (ms); rms ln error
  window 5 samples: 24.56, 12.88; 0.480
  window 9 samples: 41.89, 21.01; 0.150
  window 15 samples: 56.61, 27.65; 0.363
first record, ratio 2: tau_c 55.35 ms, tau_e 24.61 ms
  standard errors of ln tau_c 0.159, ln tau_e 0.159
  levels -0.03 and -16.15 pA, noise 8.18 pA (true 0, -16.02, 8.01)
  Newton step left at the fit 2.6e-05 standard errors
drift tested: 2 steps = 0.93 mV of gate voltage in 4 s
samples containing a transition, about 3.3 percent
thermal channel noise 1.65 pA in 500 Hz
activation energy 0.3 eV: times change 3.87 percent per K
```
